**Cosine series against moving-mesh finite differences for IGBT stored charge**

The program solves p_t = D p_xx − p/τ between moving edges x1(t) and x2(t), with known slope g at x1 and p = 0 at x2. Here p is the carrier density, D the ambipolar diffusivity, τ the lifetime and N the number of half-integer cosine modes. It asserts the coupling integrals against quadrature, the current relation against the drift-diffusion equations, and the finite-difference solver against an exact solution with both edges moving. It also asserts the convergence orders of the stored charge within stated windows. For the 4H-SiC example, where x1 is fixed, the measured order is 2.94 without and 2.96 with the closed-form sum over missing modes. In the exact solution, where x1 moves as a purely mathematical test, the plain series converges with order 1.01, and the closure raises this to 3.01. The output also lists the charge during the voltage rise and the estimated size of several neglected effects, of which hot operation with an assumed doubled lifetime is the largest.

## Check in Python

```python
"""Stored charge in an IGBT base with moving edges: cosine series against finite differences.

Result under test: p_t = D p_xx - p/tau on x1(t) < x < x2(t), with p_x(x1) = g(t) and
p(x2) = 0, is solved by p = sum_k a_k cos(lam_k xi), lam_k = (k + 1/2) pi,
xi = (x - x1)/L, L = x2 - x1.  The stored charge converges as N^-3 for fixed x1 and as
N^-1 for moving x1; a closed-form sum over the missing modes restores N^-3.
Symbols: D ambipolar diffusivity, tau lifetime, g slope at the injecting edge,
J load current density, gamma injected hole fraction of J, W depletion width.
Internal units: um, us, density 1e16 cm^-3; then charge is in uC/cm2, current in A/cm2.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded

q = const.e
charge_unit = q * 1e18              # uC/cm2 per (1e16 cm^-3 um)


# ---------------- cosine series ----------------
def couplings(N):
    k = np.arange(N)
    lam = (k + 0.5) * np.pi
    row, col = lam[:, None], lam[None, :]
    parity = (-1.0) ** (k[:, None] + k[None, :])
    diff = col - row + np.eye(N)    # the diagonal is treated separately
    A = np.where(parity > 0, -2 * col / (col + row), -2 * col / diff)
    B = parity * 2 * col * row / (diff * (col + row))
    np.fill_diagonal(B, -0.5)
    return lam, (-1.0) ** k, A, B


nodes, weights = np.polynomial.legendre.leggauss(240)
nodes, weights = (nodes + 1) / 2, weights / 2


def project(func, lam):
    return 2 * np.cos(np.outer(lam, nodes)) @ (weights * func(nodes))


def series_charge(case, N, closed, times):
    """Integral of p over the base at the given times."""
    lam, sign, A, B = couplings(N)
    tail_A = 2 * sign / lam + 2 * A @ lam**-2
    tail_B = 2 * (sign / lam - lam**-2) + 2 * B @ lam**-2

    def matrix_and_source(t):
        x1, v1 = case.left(t)
        x2, v2 = case.right(t)
        L, dL, g = x2 - x1, v2 - v1, case.slope(t)
        M = (v1 * A + dL * B) / L
        M[np.diag_indices(N)] -= case.D * lam**2 / L**2 + 1 / case.tau
        s = np.full(N, -2 * case.D * g / L)
        if closed:
            s = s + g * (v1 * tail_A + dL * tail_B)
        return M, s

    def rate(t, a):
        M, s = matrix_and_source(t)
        return M @ a + s

    x1, x2 = case.left(0.0)[0], case.right(0.0)[0]
    a0 = project(lambda xi: case.start(x1 + (x2 - x1) * xi), lam)
    sol = solve_ivp(rate, (0.0, case.T), a0, method="Radau", t_eval=times,
                    jac=lambda t, a: matrix_and_source(t)[0], rtol=1e-8, atol=1e-10)
    assert sol.success
    result = []
    for t, a in zip(sol.t, sol.y.T):
        L = case.right(t)[0] - case.left(t)[0]
        total = L * np.sum(sign * a / lam)
        if closed:
            total += case.slope(t) * L**2 * (2 * np.sum(sign / lam**3) - 0.5)
        result.append(total)
    return np.array(result)


# ---------------- conservative moving-mesh finite differences ----------------
def mesh_solution(case, n, steps):
    """Crank-Nicolson balance of each moving cell; returns histories."""
    face = np.linspace(0.0, 1.0, n + 1)
    D = case.D

    def operator(t, p1):
        x1, v1 = case.left(t)
        x2, v2 = case.right(t)
        h, V, g = (x2 - x1) / n, v1 + face * (v2 - v1), case.slope(t, p1)
        low = D / h - V[:-1] / 2            # weight of left neighbour
        up = D / h + V[1:] / 2              # weight of right neighbour
        diag = np.full(n, -h / case.tau)
        diag[:-1] += -D / h + V[1:-1] / 2
        diag[1:] += -D / h - V[1:-1] / 2
        diag[0] -= v1
        diag[-1] -= 3 * D / h               # one-sided slope with p = 0 at the edge
        low[-1] += D / (3 * h)
        return h, g, low, diag, up, -g * (D - v1 * h / 2)

    x1, x2 = case.left(0.0)[0], case.right(0.0)[0]
    p = case.start(x1 + (x2 - x1) * (face[:-1] + face[1:]) / 2)
    p1 = float(case.start(np.array([x1]))[0])
    dt = case.T / steps
    old = operator(0.0, p1)
    charge, edge_slope, left_density = [], [], []

    def record(op):
        h, g = op[0], op[1]
        charge.append(h * p.sum())
        edge_slope.append((p[-2] - 9 * p[-1]) / (3 * h))
        left_density.append(p[0] - g * h / 2)

    record(old)
    band = np.zeros((3, n))
    for m in range(1, steps + 1):
        h, g, low, diag, up, src = old
        rhs = h * p + dt / 2 * diag * p
        rhs[1:] += dt / 2 * low[1:] * p[:-1]
        rhs[:-1] += dt / 2 * up[:-1] * p[1:]
        new = operator(m * dt, left_density[-1])
        rhs[0] += dt / 2 * (src + new[5])
        band[0, 1:] = -dt / 2 * new[4][:-1]
        band[1] = new[0] - dt / 2 * new[3]
        band[2, :-1] = -dt / 2 * new[2][1:]
        p = solve_banded((1, 1), band, rhs)
        old = new
        record(old)
    return np.array(charge), np.array(edge_slope), np.array(left_density)


# ---------------- device: rough typical 4H-SiC values ----------------
temperature, mu_n, mu_p = 300.0, 900.0, 120.0       # K, cm2/Vs
base_um, donors, lifetime = 140.0, 2e14, 2.0        # um, cm^-3, us
J, gamma = 25.0, 0.5                                # A/cm2, hole fraction
V_start, V_rise, T_sweep = 20.0, 1800.0, 2.0        # V, V, us
eps = 9.7 * const.epsilon_0 * 1e-2                  # F/cm
kT_q = const.k * temperature / q
Dn, Dp = mu_n * kT_q, mu_p * kT_q
Da = 2 * Dn * Dp / (Dn + Dp)                        # cm2/s
beta = mu_p / (mu_n + mu_p)


def voltage(t):
    return V_start + V_rise * (t / T_sweep) ** 2


def depletion(t, doping=donors):
    V = voltage(t)
    W = 1e4 * np.sqrt(2 * eps * V / (q * doping))
    return W, W * (2 * V_rise * t / T_sweep**2) / (2 * V)


def device(D_cm=Da, tau=lifetime, doping=donors, feedback=False):
    D = 100 * D_cm                                  # um2/us
    ell = np.sqrt(D * tau)
    L0 = base_um - depletion(0.0, doping)[0]
    g0 = -(gamma - beta) * J / (charge_unit * D)
    p1_start = -g0 * ell * np.tanh(L0 / ell)

    def slope(t, p1=None):
        if not feedback or p1 is None:
            return g0
        electron = (1 - gamma) * J * (p1 / p1_start) ** 2
        return -((1 - beta) * J - electron) / (charge_unit * D)

    def right(t):
        W, dW = depletion(t, doping)
        return base_um - W, -dW

    return SimpleNamespace(
        D=D, tau=tau, T=T_sweep, ell=ell, g0=g0, L0=L0, p1_start=p1_start,
        left=lambda t: (0.0, 0.0), right=right, slope=slope,
        start=lambda x: -g0 * ell * np.sinh((L0 - x) / ell) / np.cosh(L0 / ell))


dev = device()

# Current relation: eliminate the field numerically from the drift-diffusion currents.
p_try, px_try = 3e16, -7e18
field = (J - q * (Dn - Dp) * px_try) / (q * (mu_n + mu_p) * p_try)
Jp_direct = q * mu_p * p_try * field - q * Dp * px_try
assert abs(Jp_direct / (beta * J - q * Da * px_try) - 1) < 1e-12

# Depletion width: integrate the field of the donor charge over the layer.
W_end, speed_end = depletion(T_sweep)
drop = quad(lambda x: q * donors * (W_end * 1e-4 - x) / eps, 0, W_end * 1e-4)[0]
assert abs(drop / voltage(T_sweep) - 1) < 1e-9
step = 1e-4
numeric_speed = (depletion(1 + step)[0] - depletion(1 - step)[0]) / (2 * step)
assert abs(numeric_speed / depletion(1.0)[1] - 1) < 1e-6

# Coupling integrals by quadrature.
lam, sign, A, B = couplings(10)
for j in range(10):
    derivative = lambda xi, j=j: -lam[j] * np.sin(lam[j] * xi)
    assert np.allclose(project(derivative, lam), A[:, j], atol=1e-10)
    assert np.allclose(project(lambda xi: xi * derivative(xi), lam), B[:, j], atol=1e-10)

# Fixed edges: coefficients of the stationary profile, and the missing edge density.
lam = couplings(32)[0]
steady = -2 * dev.D * dev.g0 / dev.L0 / (dev.D * lam**2 / dev.L0**2 + 1 / dev.tau)
assert np.allclose(project(lambda xi: dev.start(dev.L0 * xi), lam), steady, atol=1e-10)
missing = dev.p1_start - steady.sum()
missing_law = -2 * dev.L0 * dev.g0 / (np.pi**2 * 32)
assert abs(missing / missing_law - 1) < 0.02

# Exact solution with both edges moving: right edge at -v, left edge at +w.
v, w, x20, ell = 40.0, 15.0, 100.0, dev.ell
m_exp = v / dev.D + 1 / ell


def exact_slope(t, p1=None):
    y = x20 - v * t - w * t
    return -0.1 * np.exp(v * t / ell) * (np.exp(y / ell) / ell + m_exp * np.exp(-m_exp * y))


moving = SimpleNamespace(
    D=dev.D, tau=dev.tau, T=1.0, left=lambda t: (w * t, w),
    right=lambda t: (x20 - v * t, -v), slope=exact_slope,
    start=lambda x: 0.1 * (np.exp((x20 - x) / ell) - np.exp(-m_exp * (x20 - x))))
L_end = x20 - v - w
exact = 0.1 * np.exp(v / ell) * (ell * (np.exp(L_end / ell) - 1)
                                 - (1 - np.exp(-m_exp * L_end)) / m_exp)
mesh_a = mesh_solution(moving, 200, 1000)[0][-1]
mesh_b = mesh_solution(moving, 400, 2000)[0][-1]
mesh_order = np.log2(abs((mesh_a - exact) / (mesh_b - exact)))
mesh_error = abs((4 * mesh_b - mesh_a) / 3 / exact - 1)
assert 1.7 < mesh_order < 2.3 and mesh_error < 2e-6
both = {}
for closed in (False, True):
    for N in (16, 64):
        both[N, closed] = series_charge(moving, N, closed, [1.0])[-1] / exact - 1
order_plain = np.log(abs(both[16, False] / both[64, False])) / np.log(4)
order_closed = np.log(abs(both[16, True] / both[64, True])) / np.log(4)

# Device example: extrapolated finite-difference reference.
runs = [mesh_solution(dev, n, 5 * n) for n in (200, 400, 800)]
quarter = [r[0][::(len(r[0]) - 1) // 4] for r in runs]
ref_coarse = (4 * quarter[1] - quarter[0]) / 3
reference = (4 * quarter[2] - quarter[1]) / 3
ref_change = abs(ref_coarse[-1] / reference[-1] - 1)
times = np.linspace(0, T_sweep, 5)
sizes = (2, 4, 8, 16, 32, 64)
errors = {}
for N in sizes:
    for closed in (False, True):
        Q = series_charge(dev, N, closed, times)
        errors[N, closed] = Q[-1] / reference[-1] - 1
        if N == 32:
            assert np.max(abs(Q / reference - 1)) < 1e-3
dev_order = [np.log(abs(errors[16, c] / errors[64, c])) / np.log(4) for c in (False, True)]

# Currents at the depletion edge and neglected effects.
_, edge_slope, p1_hist = runs[2]
Jp_edge = beta * J - charge_unit * dev.D * edge_slope
Jn_edge = J - Jp_edge
L_last = base_um - W_end
quasi = -dev.g0 * ell**2 * (1 - 1 / np.cosh(L_last / ell))
quasi_quad = quad(lambda x: -dev.g0 * ell * np.sinh((L_last - x) / ell)
                  / np.cosh(L_last / ell), 0, L_last)[0]
assert abs(quasi / quasi_quad - 1) < 1e-9


def change(case):
    return 100 * (mesh_solution(case, 200, 1000)[0][-1] / runs[0][0][-1] - 1)


T_hot = 425.0
hot = change(device(D_cm=Da * (T_hot / 300) ** (-1.4), tau=2 * lifetime))
emitter = change(device(feedback=True))
hole_density = Jp_edge.max() / (q * 1e7)            # rough saturated speed 1e7 cm/s
hole_charge = change(device(doping=donors + hole_density))
fine_t = np.linspace(0, T_sweep, 2001)
displacement = (q * donors * depletion(fine_t)[1] * 100).max()
auger = 7e-31 * (dev.p1_start * 1e16) ** 2 * lifetime * 1e-6
Dn_c = 1.2 * Dn
aniso = 100 * (2 * Dn_c * Dp / (Dn_c + Dp) / Da - 1)
peak_field = q * donors * W_end * 1e-4 / eps / 1e6

print(f"T {temperature:.0f} K; mu_n {mu_n:.0f}, mu_p {mu_p:.0f} cm2/Vs")
print(f"base {base_um:.0f} um; donors {donors:.1e} cm^-3; lifetime {lifetime:.1f} us")
print(f"J {J:.0f} A/cm2; injected hole fraction gamma {gamma:.2f}; beta {beta:.4f}")
print(f"Dn {Dn:.2f}, Dp {Dp:.3f}, ambipolar D {Da:.3f} cm2/s")
print(f"diffusion length {ell:.2f} um; slope g {dev.g0 * 1e20:.3e} cm^-4")
print(f"density at injecting edge (collector side): start {p1_hist[0]:.3f}, end {p1_hist[-1]:.3f} 1e16 cm^-3")
print("t (us), V (V), W (um), L (um), stored charge (uC/cm2):")
for t, Q in zip(times, reference):
    W = depletion(t)[0]
    print(f"  {t:.1f}  {voltage(t):.0f}  {W:.2f}  {base_um - W:.2f}  {Q * charge_unit:.5f}")
print(f"quasi-static charge at final width {quasi * charge_unit:.5f} uC/cm2")
print(f"final edge speed {speed_end:.2f} um/us; L*speed/D {L_last * speed_end / dev.D:.2f}")
print(f"mesh reference: relative change on refinement {ref_change:.1e}")
print("N, relative charge error at end: plain, with closure:")
for N in sizes:
    print(f"  {N:2d}  {errors[N, False]:+.2e}  {errors[N, True]:+.2e}")
print(f"device order, N=16 to 64: plain {dev_order[0]:.2f}, closure {dev_order[1]:.2f}")
print(f"exact test: edge speeds {w:.0f}, {-v:.0f} um/us; initial L {x20:.0f} um; time 1 us")
print(f"exact test, mesh order {mesh_order:.2f}; extrapolated relative error {mesh_error:.1e}")
for N in (16, 64):
    print(f"exact test, N={N}: plain {both[N, False]:+.2e}, closure {both[N, True]:+.2e}")
print(f"exact test order: plain {order_plain:.2f}, closure {order_closed:.2f}")
print(f"missing edge density, N=32: {missing:.5f}; law {missing_law:.5f} (1e16 cm^-3)")
print(f"edge hole current: start {Jp_edge[0]:.2f}, end {Jp_edge[-1]:.2f} A/cm2")
print(f"smallest edge electron current {Jn_edge.min():.2f} A/cm2")
print(f"charge change, density-dependent injection: {emitter:+.2f} %")
print(f"charge change, {T_hot:.0f} K with doubled lifetime: {hot:+.1f} %")
print(f"holes in depletion layer, all at saturated speed: {hole_density:.2e} cm^-3; charge change {hole_charge:+.2f} %")
print(f"largest displacement current {displacement:.3f} A/cm2")
print(f"Auger rate / (1/lifetime) at injecting edge, start: {auger:.1e}")
print(f"final distance from edge where p = donors: "
      f"{donors / 1e16 / abs(edge_slope[-1]):.3f} um")
print(f"D change for 20 % higher electron mobility: {aniso:+.2f} %")
print(f"peak field {peak_field:.3f} MV/cm (breakdown roughly 2 MV/cm)")

assert ref_change < 5e-6
assert 0.7 < order_plain < 1.3
assert order_closed > 2.3 and abs(both[64, True]) < abs(both[64, False]) / 20
assert all(2.3 < order < 3.7 for order in dev_order)
assert abs(errors[8, False]) < 1e-2 and abs(errors[64, False]) < 1e-4
assert Jn_edge.min() > 0
assert peak_field < 2
print("verified")
```

It prints:

```
T 300 K; mu_n 900, mu_p 120 cm2/Vs
base 140 um; donors 2.0e+14 cm^-3; lifetime 2.0 us
J 25 A/cm2; injected hole fraction gamma 0.50; beta 0.1176
Dn 23.27, Dp 3.102, ambipolar D 5.475 cm2/s
diffusion length 33.09 um; slope g -1.090e+19 cm^-4
density at injecting edge (collector side): start 3.603, end 3.589 1e16 cm^-3
t (us), V (V), W (um), L (um), stored charge (uC/cm2):
  0.0  20  10.35  129.65  18.35783
  0.5  132  26.65  113.35  18.17933
  1.0  470  50.19  89.81  17.45603
  1.5  1032  74.40  65.60  15.78460
  2.0  1820  98.77  41.23  12.21286
quasi-static charge at final width 8.95889 uC/cm2
final edge speed 48.84 um/us; L*speed/D 3.68
mesh reference: relative change on refinement 1.2e-08
N, relative charge error at end: plain, with closure:
   2  +2.26e-03  +8.27e-04
   4  +4.82e-04  +1.35e-04
   8  +6.93e-05  +2.28e-05
  16  +9.32e-06  +3.11e-06
  32  +1.22e-06  +3.98e-07
  64  +1.58e-07  +5.15e-08
device order, N=16 to 64: plain 2.94, closure 2.96
exact test: edge speeds 15, -40 um/us; initial L 100 um; time 1 us
exact test, mesh order 2.00; extrapolated relative error 1.3e-08
exact test, N=16: plain +1.01e-02, closure +1.33e-05
exact test, N=64: plain +2.50e-03, closure +2.04e-07
exact test order: plain 1.01, closure 3.01
missing edge density, N=32: 0.08942; law 0.08947 (1e16 cm^-3)
edge hole current: start 3.32, end 16.53 A/cm2
smallest edge electron current 8.47 A/cm2
charge change, density-dependent injection: +0.06 %
charge change, 425 K with doubled lifetime: +94.7 %
holes in depletion layer, all at saturated speed: 1.03e+13 cm^-3; charge change +3.83 %
largest displacement current 0.157 A/cm2
Auger rate / (1/lifetime) at injecting edge, start: 1.8e-03
final distance from edge where p = donors: 0.129 um
D change for 20 % higher electron mobility: +2.00 %
peak field 0.369 MV/cm (breakdown roughly 2 MV/cm)
verified
```
